**Dimer dissociation enthalpy from apparent molar mass**

For D ⇌ 2M in an ideal gas mixture, the program tests $K=(2-r)^2(P/P_0)/(r-1)$ and $\Delta H=R\ln(K_2/K_1)/(1/T_1-1/T_2)$. Here $r$ is the apparent molar mass in monomer units, $P$ the total pressure, $P_0=1$ bar, $K$ the dissociation constant and $\Delta H$ the enthalpy per mole of dimer dissociated. The program minimises the Gibbs energy numerically, computes the volume and apparent mass, and asserts that the formulas recover the enthalpies put in; the largest error in three cases is 0.001 J/mol. It also asserts the rule for the temperature to which $\Delta H$ belongs, using a constant heat capacity change and partition functions. Further assertions cover the virial correction, the trimer balance and the propagation of reading errors, the last by random sampling. For $r=1.8$ at 400 K and 1.2 at 500 K, both at 1 bar, the output gives $\Delta H=69.16$ kJ/mol. The chosen virial coefficients shift this by −5.74 kJ/mol and the assumed trimer by −4.02 kJ/mol, while readings known only to within 0.05 allow 54.8 to 86.5 kJ/mol.

## Verification by program

```python
"""Dimer dissociation enthalpy from the apparent molar mass of a vapour.

Result under test, for D <-> 2 M in an ideal gas mixture:
    K = (2 - r)^2 (P/P0) / (r - 1)
    dH = R ln(K2/K1) / (1/T1 - 1/T2)
r  : apparent molar mass / monomer molar mass, from the density
P  : total pressure, P0 = 1 bar; T : temperature
K  : dissociation constant; dH : enthalpy per mole of dimer dissociated
Independent road: numerical minimisation of the Gibbs energy, then the
volume of the mixture, then the apparent mass that a density gives.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

R = const.R
P0 = const.bar


def k_from_mass(r, pressure):
    return (2 - r)**2 * (pressure / P0) / (r - 1)


def two_point(k1, k2, t1, t2):
    return R * np.log(k2 / k1) / (1 / t1 - 1 / t2)


def monomer_fraction(k, pressure):
    kappa = k * P0 / pressure
    return (-kappa + np.sqrt(kappa**2 + 4 * kappa)) / 2


def k_with_virial(r, pressure, t, b):
    z_minus_1 = b * pressure / (R * t)
    return k_from_mass(r * (1 + z_minus_1), pressure) * np.exp(z_minus_1)


def measured_mass(dg, t, pressure, b=0.0):
    """Minimise G for one mole of monomer units; return apparent r.

    dg: standard Gibbs energy of dissociation, b: second virial coefficient.
    """
    def gibbs(n_dimer):
        n_mono = 1 - 2 * n_dimer
        n = n_mono + n_dimer
        mixing = (n_mono * np.log(n_mono / n)
                  + n_dimer * np.log(n_dimer / n))
        compression = n * (np.log(pressure / P0) + b * pressure / (R * t))
        return mixing + compression - n_dimer * dg / (R * t)
    best = minimize_scalar(gibbs, bounds=(1e-12, 0.5 - 1e-12),
                           method="bounded", options={"xatol": 1e-12})
    n_total = 1 - best.x
    volume = n_total * (R * t / pressure + b)
    return R * t / (pressure * volume)


# Given data and recovered quantities
T1, T2, P = 400.0, 500.0, const.bar
r1, r2 = 1.8, 1.2
K1, K2 = k_from_mass(r1, P), k_from_mass(r2, P)
dH = two_point(K1, K2, T1, T2)
dS = dH / T1 + R * np.log(K1)
T_star = np.log(T2 / T1) / (1 / T1 - 1 / T2)

# The recovered dH and dS must reproduce the data by minimisation of G
for t, r in ((T1, r1), (T2, r2)):
    assert abs(measured_mass(dH - t * dS, t, P) - r) < 1e-5
assert abs(dH - 69e3) < 0.5e3

# Known enthalpies must be recovered from simulated densities
recovery_errors = []
for h, s, ta, tb, p in ((60e3, 140.0, 380.0, 460.0, 1.0e5),
                        (85e3, 150.0, 450.0, 550.0, 0.2e5),
                        (50e3, 120.0, 350.0, 450.0, 3.0e5)):
    ka = k_from_mass(measured_mass(h - ta * s, ta, p), p)
    kb = k_from_mass(measured_mass(h - tb * s, tb, p), p)
    recovery_errors.append(abs(two_point(ka, kb, ta, tb) - h))
assert max(recovery_errors) < 5.0

# Dissociated fraction of the original dimers gives the same K
alpha1, alpha2 = 2 / r1 - 1, 2 / r2 - 1
for alpha, t in ((alpha1, T1), (alpha2, T2)):
    k_alpha = 4 * alpha**2 / (1 - alpha**2) * P / P0
    assert abs(R * t * np.log(k_alpha) + dH - t * dS) < 1e-6

# Predictions at a third temperature and at low pressure
T_mid = 450.0
K_mid = np.exp(-(dH - T_mid * dS) / (R * T_mid))
r_mid = 2 - monomer_fraction(K_mid, P)
assert abs(measured_mass(dH - T_mid * dS, T_mid, P) - r_mid) < 1e-5
P_low = const.torr
x1_low = monomer_fraction(K1, P_low)
assert abs(measured_mass(dH - T1 * dS, T1, P_low) - (2 - x1_low)) < 1e-5
assert x1_low > 2 - r1

# Constant heat capacity change: the formula returns dH at T_star
cp_test, t_ref = -2 * R, 298.15
masses = []
for t in (T1, T2):
    h_t = 70e3 + cp_test * (t - t_ref)
    s_t = 150.0 + cp_test * np.log(t / t_ref)
    masses.append(measured_mass(h_t - t * s_t, t, P))
h_found = two_point(k_from_mass(masses[0], P), k_from_mass(masses[1], P),
                    T1, T2)
assert abs(h_found - (70e3 + cp_test * (T_star - t_ref))) < 5.0

# Partition functions: rigid nonlinear monomers, six soft dimer vibrations
wave_numbers = np.array([50.0, 80.0, 120.0, 180.0, 250.0, 350.0])
theta = const.h * const.c * 100 * wave_numbers / const.k
D0 = 70e3


def ln_k_stat(t):
    """ln K up to a constant that does not depend on temperature."""
    return (-D0 / (R * t) + 4 * np.log(t)
            + np.sum(np.log(-np.expm1(-theta / t))))


def enthalpy_stat(t):
    return D0 + 4 * R * t - R * np.sum(theta / np.expm1(theta / t))


h_stat = two_point(np.exp(ln_k_stat(T1)), np.exp(ln_k_stat(T2)), T1, T2)
assert abs(h_stat - enthalpy_stat(T_star)) < 20.0
dCp = (enthalpy_stat(T_star + 1) - enthalpy_stat(T_star - 1)) / 2
hot = 20000.0
dCp_hot = (enthalpy_stat(hot + 10) - enthalpy_stat(hot - 10)) / 20
assert abs(dCp_hot + 2 * R) < 0.01
shift_298 = enthalpy_stat(298.15) - enthalpy_stat(T_star)

# Gas imperfection, one virial coefficient for all pairs
B1, B2 = -800e-6, -400e-6
for t, b in ((T1, B1), (T2, B2)):
    k_true = np.exp(-(dH - t * dS) / (R * t))
    r_seen = measured_mass(dH - t * dS, t, P, b)
    assert abs(k_with_virial(r_seen, P, t, b) / k_true - 1) < 1e-4
K1_virial = k_with_virial(r1, P, T1, B1)
K2_virial = k_with_virial(r2, P, T2, B2)
dH_virial = two_point(K1_virial, K2_virial, T1, T2)

# Trimer at the lower temperature only
x3 = 0.02
x1_tri, x2_tri = 2 - r1 + x3, r1 - 1 - 2 * x3
solved = np.linalg.solve([[1, 1], [1, 2]], [1 - x3, r1 - 3 * x3])
assert np.allclose(solved, [x1_tri, x2_tri], atol=1e-12)
K1_trimer = x1_tri**2 / x2_tri * P / P0
dH_trimer = two_point(K1_trimer, K2, T1, T2)

# Reading errors: linear propagation against random sampling
sigma = 0.01
slope1 = -(2 / (2 - r1) + 1 / (r1 - 1))
slope2 = -(2 / (2 - r2) + 1 / (r2 - 1))
lever = R / (1 / T1 - 1 / T2)
dH_sigma = lever * sigma * np.hypot(slope1, slope2)
rng = np.random.default_rng(1)
noise = rng.normal(0, sigma, (2, 200000))
sample = two_point(k_from_mass(r1 + noise[0], P),
                   k_from_mass(r2 + noise[1], P), T1, T2)
assert abs(np.std(sample) / dH_sigma - 1) < 0.02

# Full range if each r is known only to one decimal
corners = [two_point(k_from_mass(r1 + a, P), k_from_mass(r2 + b, P), T1, T2)
           for a, b in itertools.product((-0.05, 0.05), repeat=2)]
inside = rng.uniform(-0.05, 0.05, (2, 20000))
spread = two_point(k_from_mass(r1 + inside[0], P),
                   k_from_mass(r2 + inside[1], P), T1, T2)
assert min(corners) <= spread.min() and spread.max() <= max(corners)

print(f"pressure: {P / const.bar:.1f} bar")
for t, r, k, a in ((T1, r1, K1, alpha1), (T2, r2, K2, alpha2)):
    print(f"T = {t:.0f} K: apparent mass r = {r:.1f} monomer units")
    print(f"  monomer, dimer mole fractions: {2 - r:.3f}, {r - 1:.3f}")
    print(f"  dimer mass fraction: {2 * (r - 1) / r:.4f}")
    print(f"  dissociated fraction alpha: {a:.4f}")
    print(f"  K (standard pressure 1 bar): {k:.4f}")
print(f"K2/K1: {K2 / K1:.3f}, its logarithm: {np.log(K2 / K1):.4f}")
print(f"1/T1 - 1/T2: {1 / T1 - 1 / T2:.6f} 1/K")
print(f"gas constant R: {R:.4f} J/(mol K)")
print(f"dissociation enthalpy: {dH / 1e3:.2f} kJ/mol")
print(f"  the same per dimer: {dH / const.N_A / const.e:.3f} eV")
print(f"dissociation entropy: {dS:.1f} J/(mol K)")
print(f"temperature where K = 1: {dH / dS:.1f} K")
print(f"predicted K at {T_mid:.0f} K: {K_mid:.4f}")
print(f"predicted r at {T_mid:.0f} K, 1 bar: {r_mid:.3f}")
print(f"monomer mole fraction at 400 K, 1 Torr: {x1_low:.4f}")
print(f"r at 400 K, 1 Torr: {2 - x1_low:.4f}")
print(f"largest error in recovery tests: {max(recovery_errors):.3f} J/mol")
print(f"temperature T* to which dH belongs: {T_star:.1f} K")
print("model wave numbers:", *wave_numbers.astype(int), "1/cm")
print(f"model heat capacity change at T*: {dCp:.2f} J/(mol K)")
print(f"classical limit -2R: {-2 * R:.2f} J/(mol K)")
print(f"model shift of dH from T* to 298.15 K: {shift_298 / 1e3:+.2f} kJ/mol")
print(f"virial coefficients at 400, 500 K: {B1 * 1e6:.0f}, "
      f"{B2 * 1e6:.0f} cm3/mol")
print(f"BP/RT at 400, 500 K: {B1 * P / (R * T1):.4f}, "
      f"{B2 * P / (R * T2):.4f}")
print(f"K with virial term at 400, 500 K: {K1_virial:.4f}, {K2_virial:.4f}")
print(f"dH with virial term: {dH_virial / 1e3:.2f} kJ/mol, "
      f"shift {(dH_virial - dH) / 1e3:+.2f} kJ/mol")
print(f"trimer mole fraction at 400 K: {x3:.2f}")
print(f"  monomer, dimer then: {x1_tri:.3f}, {x2_tri:.3f}")
print(f"  K at 400 K then: {K1_trimer:.4f}")
print(f"dH with trimer: {dH_trimer / 1e3:.2f} kJ/mol, "
      f"shift {(dH_trimer - dH) / 1e3:+.2f} kJ/mol")
print(f"d ln K/dr at 400, 500 K: {slope1:.2f}, {slope2:.2f}")
print(f"error of dH for {sigma:.2f} in each r: {dH_sigma / 1e3:.2f} kJ/mol")
print(f"  by random sampling: {np.std(sample) / 1e3:.2f} kJ/mol")
print(f"dH range for r within 0.05: {min(corners) / 1e3:.1f} to "
      f"{max(corners) / 1e3:.1f} kJ/mol")
print("no test failed")
```

Printed output:

```
pressure: 1.0 bar
T = 400 K: apparent mass r = 1.8 monomer units
  monomer, dimer mole fractions: 0.200, 0.800
  dimer mass fraction: 0.8889
  dissociated fraction alpha: 0.1111
  K (standard pressure 1 bar): 0.0500
T = 500 K: apparent mass r = 1.2 monomer units
  monomer, dimer mole fractions: 0.800, 0.200
  dimer mass fraction: 0.3333
  dissociated fraction alpha: 0.6667
  K (standard pressure 1 bar): 3.2000
K2/K1: 64.000, its logarithm: 4.1589
1/T1 - 1/T2: 0.000500 1/K
gas constant R: 8.3145 J/(mol K)
dissociation enthalpy: 69.16 kJ/mol
  the same per dimer: 0.717 eV
dissociation entropy: 148.0 J/(mol K)
temperature where K = 1: 467.3 K
predicted K at 450 K: 0.5040
predicted r at 450 K, 1 bar: 1.499
monomer mole fraction at 400 K, 1 Torr: 0.9747
r at 400 K, 1 Torr: 1.0253
largest error in recovery tests: 0.001 J/mol
temperature T* to which dH belongs: 446.3 K
model wave numbers: 50 80 120 180 250 350 1/cm
model heat capacity change at T*: -14.97 J/(mol K)
classical limit -2R: -16.63 J/(mol K)
model shift of dH from T* to 298.15 K: +2.10 kJ/mol
virial coefficients at 400, 500 K: -800, -400 cm3/mol
BP/RT at 400, 500 K: -0.0241, -0.0096
K with virial term at 400, 500 K: 0.0764, 3.4613
dH with virial term: 63.42 kJ/mol, shift -5.74 kJ/mol
trimer mole fraction at 400 K: 0.02
  monomer, dimer then: 0.220, 0.760
  K at 400 K then: 0.0637
dH with trimer: 65.13 kJ/mol, shift -4.02 kJ/mol
d ln K/dr at 400, 500 K: -11.25, -7.50
error of dH for 0.01 in each r: 2.25 kJ/mol
  by random sampling: 2.25 kJ/mol
dH range for r within 0.05: 54.8 to 86.5 kJ/mol
no test failed
```
